# B-spline structure factors for the ion-electron potential: algorithm and error: verification in Python

```python
# Cardinal B-spline (particle-mesh) structure factor for the ion-electron potential.
# V(G) = v(G) S(G)/Omega, S = sum_ions exp(-i G.R). Grid K per axis, h = L/K, u = K*s,
# x = m/K, theta = 2 pi x. Approximation of order n:
#   exp(-i theta u) ~ b sum_k M_n(u-k) exp(-i theta k),  1/b = sum_j M_n(j) exp(i theta j).
# Under test: relative error eps(u) = sum_{l!=0} a_l (exp(-2 pi i l u)-1)/(1+A),
#   a_l = (x/(x+l))^n, A = sum_{l!=0} a_l (Hurwitz zeta); its Bernoulli series
#   eps = -sum_j (-1)^j C(n+j-1,j) (-i theta)^p (B_p(u)-B_p)/p!, p = n+j, up to O(x^2n);
#   for smooth phi, energy error O(h^n) and force error O(h^(n-1)); bound on dV,
#   variational bracket, cost.
# phi(R) = int rho(r) v(r-R) dr. Atomic units inside, eV and angstrom printed.
import time
from math import comb, factorial
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants as pc
from scipy.special import zeta, erfc, eval_hermitenorm
from scipy.interpolate import BSpline, make_interp_spline
from scipy.integrate import quad
from scipy.optimize import minimize
mp.mp.dps = 30
HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
pi = np.pi
rng = np.random.default_rng(1)

def weights(w, n, upto=None):
    """M_p(w+j), j=0..n-1, 0<=w<1, p=upto (default n), by recursion."""
    w = np.asarray(w, float)[..., None]
    j = np.arange(n)
    c = np.zeros(w.shape[:-1] + (n,)); c[..., 0] = 1.0
    for p in range(2, (upto or n) + 1):
        sh = np.concatenate([np.zeros_like(c[..., :1]), c[..., :-1]], -1)
        c = ((w + j) * c + (p - w - j) * sh) / (p - 1)
    return c

def dweights(w, n):
    c = weights(w, n, n - 1)
    return c - np.concatenate([np.zeros_like(c[..., :1]), c[..., :-1]], -1)

def modes(K): return np.rint(np.fft.fftfreq(K) * K)
def outer3(a, b, c): return a[:, None, None] * b[None, :, None] * c[None, None, :]
def sum3(a, b, c): return a[:, None, None] + b[None, :, None] + c[None, None, :]
def keep(K): return (2 * np.abs(modes(K)) < K).astype(float)
def denom(x, n): return np.exp(2j * pi * np.multiply.outer(x, np.arange(n))) @ weights(0.0, n)
def bfac(K, n): return keep(K) / np.where(keep(K) > 0, denom(modes(K) / K, n), 1.0)
def Asum(x, n): return x**n * (zeta(n, 1 + x) + (-1)**n * zeta(n, 1 - x))

def S_spline(s, Ks, n):
    u = (s % 1.0) * np.array(Ks); fl = np.floor(u)
    c = weights(u - fl, n)
    k = [(fl[:, i, None].astype(int) - np.arange(n)) % Ks[i] for i in range(3)]
    idx = (k[0][:, :, None, None] * Ks[1] + k[1][:, None, :, None]) * Ks[2] + k[2][:, None, None, :]
    wt = c[:, 0, :, None, None] * c[:, 1, None, :, None] * c[:, 2, None, None, :]
    Q = np.bincount(idx.ravel(), wt.ravel(), Ks[0] * Ks[1] * Ks[2]).reshape(Ks)
    return np.fft.fftn(Q) * outer3(*[bfac(K, n) for K in Ks])

def S_direct(s, Ks):
    e = [np.exp(-2j * pi * np.outer(s[:, i], modes(Ks[i]))) * keep(Ks[i]) for i in range(3)]
    return ((e[0][:, :, None] * e[1][:, None, :]).reshape(len(s), -1).T @ e[2]).reshape(Ks)

def eps_num(x, u, n):
    return (weights(u, n) @ np.exp(2j * pi * x * np.arange(n))) / denom(x, n) * np.exp(2j * pi * x * u) - 1

@lru_cache(None)
def bern(p, u, d):
    return float(mp.bernpoly(p - 1, u) / factorial(p - 1)) if d else \
        float((mp.bernpoly(p, u) - mp.bernoulli(p)) / factorial(p))

def eps_series(th, u, n, J, d=0):
    """Bernoulli series of eps (d=0) or of d eps/du (d=1), terms j=0..J."""
    return sum(-(-1)**j * comb(n + j - 1, j) * (-1j * th)**(n + j) * bern(n + j, round(float(u), 12), d)
               for j in range(J + 1))

# splines, transform, interpolation property
gx, gw = np.polynomial.legendre.leggauss(40); gx = (gx + 1) / 2; gw = gw / 2
for n in (4, 5, 6, 8):
    be = BSpline.basis_element(np.arange(n + 1.0))
    pts = 0.37 + np.arange(n)
    assert np.allclose(weights(0.37, n), be(pts), atol=1e-13)
    assert np.allclose(dweights(0.37, n), be.derivative()(pts), atol=1e-12)
    om = 2.3
    ft = np.sum(gw[:, None] * be(gx[:, None] + np.arange(n)) * np.exp(1j * om * (gx[:, None] + np.arange(n))))
    assert abs(ft - ((np.exp(1j * om) - 1) / (1j * om))**n) < 1e-13
for n in (4, 6, 8):
    kk = np.arange(17.0); x = 5 / 16
    yc, ys = np.cos(2 * pi * x * kk), np.sin(2 * pi * x * kk); yc[-1] = yc[0]; ys[-1] = ys[0]
    ref = make_interp_spline(kk, yc, k=n - 1, bc_type='periodic')(gx) \
        - 1j * make_interp_spline(kk, ys, k=n - 1, bc_type='periodic')(gx)
    assert np.abs(ref - (1 + eps_num(x, gx, n)) * np.exp(-2j * pi * x * gx)).max() < 1e-10
assert abs(denom(0.5, 5)) < 1e-14 and abs(denom(0.5, 6)) > 0.1

# FFT algorithm against the alias sum, unequal grids, random ions
Ks = (9, 12, 10); sr = rng.random((5, 3)); ll = np.arange(-2000, 2001)
for n in (4, 5, 6):
    fac = []
    for i, K in enumerate(Ks):
        x = modes(K) * keep(K) / K
        a = np.where(ll == 0, 1.0, (x[:, None] / np.where(ll == 0, 1.0, x[:, None] + ll))**n)
        al = np.exp(-2j * pi * np.outer(sr[:, i] * K, ll)) @ a.T / (1 + Asum(x, n))
        fac.append(al * np.exp(-2j * pi * np.outer(sr[:, i], x * K)) * keep(K))
    assert np.abs(np.einsum('ai,aj,ak->ijk', *fac) - S_spline(sr, Ks, n)).max() < 1e-9

# single-mode consequences
print("single mode, dimensionless: n, x, A, eps(1/2), rms eps, leading |eps(1/2)|")
for n in (4, 6, 8):
    for x in (0.125, 0.25, 0.375, 0.5):
        A = Asum(x, n); e = eps_num(x, gx, n)
        Aodd = (x / 2)**n * (zeta(n, (1 + x) / 2) + zeta(n, (1 - x) / 2))
        assert abs(eps_num(x, 0.5, n) + 2 * Aodd / (1 + A)) < 1e-13
        assert np.abs(e).max() <= 2 * A / (1 + A) + 1e-14
        assert abs(gw @ e + A / (1 + A)) < 1e-13
        ms = gw @ np.abs(e)**2
        assert abs(ms / ((A**2 + Asum(x, 2 * n)) / (1 + A)**2) - 1) < 1e-6
        print(f"  {n} {x:.3f} {A:.4e} {eps_num(x,0.5,n).real:.4e} {np.sqrt(ms):.4e} "
              f"{abs(eps_series(2*pi*x,0.5,n,0)):.4e}")
    assert abs(eps_num(0.5, 0.5, n) + 1) < 1e-12
    assert abs(eps_series(0.2 * pi, 0.3, n, 25) / eps_num(0.1, 0.3, n) - 1) < 2 * Asum(0.1, n) + 1e-6
for n in (4, 6):
    assert abs(eps_series(0.04 * pi, 0.5, n, 0) / eps_num(0.02, 0.5, n) - 1) < 0.02
rate = (eps_num(0.25, 0.5, 12) / eps_num(0.25, 0.5, 10)).real
assert abs(rate / (0.25 / 0.75)**2 - 1) < 0.01
print(f"eps ratio n=12 over n=10 at x=1/4: {rate:.5f}, limit {(0.25/0.75)**2:.5f}")

# model crystal
L, sig, Ac, Z = 5.0 / BOHR, 0.5 / BOHR, 40.0 / HA, 2.0
jpos = np.array([[1, 2, -1], [2, 25, 23], [25, 1, 26], [23, 26, -2]])
s = jpos / 48.0; N = len(s); Om = L**3; Ne = Z * N
print(f"model: L {L*BOHR:.2f} A, Z {Z:.0f}, sigma {sig*BOHR:.2f} A, A_c {Ac*HA:.1f} eV, electrons {Ne:.0f}")
print("fractional positions times 48:", jpos.tolist())
def G2grid(m): g = (2 * pi * m / L)**2; return sum3(g, g, g)
def vgauss(g2): return Ac * (2 * pi)**1.5 * sig**3 * np.exp(-sig**2 * g2 / 2)
def vG(g2):
    t = np.where(g2 > 0, g2, 1.0)
    return np.where(g2 > 0, -4 * pi * Z * np.exp(-sig**2 * g2 / 2) / t + vgauss(g2), 0.0)
for g in (0.7, 2.0):
    q = quad(lambda r: 4 * pi * np.sin(g * r) / g * (Z * erfc(r / (2**.5 * sig))
             + r * Ac * np.exp(-r * r / (2 * sig**2))), 0, 14, epsabs=1e-11)[0]
    assert abs(q - 4 * pi * Z / g**2 - vG(np.array(g * g))) < 1e-8
def to_grid(vS): return np.fft.ifftn(vS).real * vS.size / Om

# Gaussian part in real space: exact values and Hermite derivatives, no Fourier transform
K = 32; h = L / K; r = np.arange(K) * h
def gder(p, R):
    t = (r[:, None] - R % L + L * np.arange(-2, 3)) / sig
    return (eval_hermitenorm(p, t) * np.exp(-t * t / 2)).sum(1) / sig**p
for n in (4, 6):
    exact = 0.0; pred = 0.0
    for sa in s:
        g0 = [gder(0, c * L) for c in sa]
        exact = exact + Ac * outer3(*g0)
        for i in range(3):
            u = round(float(sa[i] * K % 1), 12); f = list(g0)
            f[i] = sum(-(-1)**j * comb(n + j - 1, j) * bern(n + j, u, 0) * h**(n + j)
                       * gder(n + j, sa[i] * L) for j in range(11))
            pred = pred + Ac * outer3(*f)
    err = to_grid(vgauss(G2grid(modes(K))) * S_spline(s, (K,) * 3, n)) - exact
    assert np.abs(err - pred).max() < 0.02 * np.abs(err).max()
    print(f"Gaussian part K=32 n={n}: max dV on grid points {np.abs(err).max()*HA:.4e} eV, Hermite series {np.abs(pred).max()*HA:.4e} eV")

# Thomas-Fermi + von Weizsaecker + Hartree ground state on the 16^3 grid
K0 = 16; g2 = G2grid(modes(K0)); dv = Om / K0**3; CF = 0.3 * (3 * pi**2)**(2 / 3)
cou = np.where(g2 > 0, 4 * pi / np.where(g2 > 0, g2, 1), 0); P = 1 / np.sqrt(1 + g2)
def conv(k, f): return np.fft.ifftn(k * np.fft.fftn(f)).real
def ground(V):
    def fun(y, full=False):
        psi = conv(P, y.reshape(g2.shape)); sc = np.sqrt(Ne / (dv * np.sum(psi**2)))
        f = sc * psi; rho = f * f; vh = conv(cou, rho); kin = conv(g2 / 2, f)
        E = dv * np.sum(CF * rho**(5 / 3) + f * kin + rho * (vh / 2 + V))
        Hf = kin + (5 / 3 * CF * rho**(2 / 3) + vh + V) * f
        res = Hf - dv * np.sum(f * Hf) / Ne * f
        return (E, rho, np.abs(res).max()) if full else (E, conv(P, 2 * dv * sc * res).ravel())
    y = minimize(fun, np.full(K0**3, np.sqrt(Ne / Om)), jac=True, method='L-BFGS-B',
                 options=dict(ftol=1e-16, gtol=1e-12, maxiter=400, maxcor=20)).x
    out = fun(y, True); assert out[2] < 1e-5
    return out[:2]
S0, S4 = S_direct(s, (K0,) * 3), S_spline(s, (K0,) * 3, 4)
V0, V4 = to_grid(vG(g2) * S0), to_grid(vG(g2) * S4)
(E0, rho0), (E4, rho4) = ground(V0), ground(V4)
hi, lo = dv * np.sum(rho0 * (V4 - V0)), dv * np.sum(rho4 * (V4 - V0))
assert lo < E4 - E0 < hi and abs(E4 - E0 - (hi + lo) / 2) < 0.1 * (hi - lo)
print(f"K=16: h {L/K0*BOHR:.4f} A, electronic energy (G!=0) {E0*HA:.6f} eV, E_ie {dv*np.sum(rho0*V0)*HA:.6f} eV")
print(f"on the grid points: density min {rho0.min()/BOHR**3:.5f}, max {rho0.max()/BOHR**3:.5f} 1/A^3; V range {V0.min()*HA:.4f} to {V0.max()*HA:.4f} eV")
print(f"n=4 bracket: lower {lo*HA:.6e}, dE_tot {(E4-E0)*HA:.6e}, upper {hi*HA:.6e}, midpoint {(hi+lo)/2*HA:.6e} eV")
print("M_4(1/3+j), j=0..3:", np.round(weights(1 / 3, 4), 6).tolist())
print(f"mode m=(2,0,0), K=16, n=4: b {bfac(16,4)[2]:.6f}, A {Asum(0.125,4):.4e}, v {vG(g2)[2,0,0]*HA*BOHR**3:.4f} eV A^3")
print(f"  S {S0[2,0,0]:.6f}, spline S {S4[2,0,0]:.6f}")

# energy, potential and force errors at fixed density
mm = np.arange(-7, 8)
c = np.conj(np.fft.fftn(rho0) / K0**3)[np.ix_(*[mm % K0] * 3)] * vG(G2grid(mm))
assert abs(np.sum(c * S0[np.ix_(*[mm % K0] * 3)]).real - dv * np.sum(rho0 * V0)) < 1e-12
def axis(a, i): return a.reshape([-1 if k == i else 1 for k in range(3)])
phase = [c * outer3(*[np.exp(-2j * pi * mm * t) for t in sa]) for sa in s]
Fex = np.array([[np.sum(p * axis(2j * pi * mm / L, i)).real for i in range(3)] for p in phase])
def F_spline(K, n):
    C = np.zeros((K,) * 3, complex); C[np.ix_(*[mm % K] * 3)] = c
    b = bfac(K, n); Phi = np.fft.fftn(C * outer3(b, b, b)).real; F = []
    for sa in s:
        u = sa % 1 * K; fl = np.floor(u); w, d = weights(u - fl, n), dweights(u - fl, n)
        blk = Phi[np.ix_(*[(int(t) - np.arange(n)) % K for t in fl])]
        F.append([-K / L * np.sum(blk * outer3(*[d[k] if k == i else w[k] for k in range(3)])) for i in range(3)])
    return np.array(F)
def predict(K, n, J, lead=False):
    th = 2 * pi * mm / K; dE = 0.0; dF = np.zeros((N, 3))
    for a, p in enumerate(phase):
        u = s[a] * K % 1
        e = sum3(*[eps_series(th, t, n, J) for t in u]); dE += np.sum(p * e).real
        for i in range(3):
            t = axis(eps_series(th, u[i], n, J, 1), i) + (0 if lead else axis(-1j * th, i) * e)
            dF[a, i] = -K / L * np.sum(p * t).real
    return dE, dF
def E_spl(t): return np.sum(c * S_spline(t, (16,) * 3, 6)[np.ix_(*[mm % 16] * 3)]).real
step = np.zeros((N, 3)); step[1, 2] = 1e-4 / L
assert abs(-(E_spl(s + step) - E_spl(s - step)) / 2e-4 - F_spline(16, 6)[1, 2]) < 1e-7
print(f"largest exact ion-electron force component {np.abs(Fex).max()*HA/BOHR:.5f} eV/A")
print("n K | dE, leading dE (eV, cell) | max dV on grid points, bound (eV) | max dF, leading (eV/A)")
for n in (4, 6, 8):
    rec = {}
    for K in (16, 32, 64):
        dS = S_spline(s, (K,) * 3, n) - S_direct(s, (K,) * 3)
        dE = np.sum(c * dS[np.ix_(*[mm % K] * 3)]).real; dF = F_spline(K, n) - Fex
        v = vG(G2grid(modes(K))); dV = np.abs(to_grid(v * dS)).max()
        w0 = 1 / (1 + Asum(modes(K) * keep(K) / K, n))
        bound = 2 * N / Om * np.sum(np.abs(v) * outer3(*[keep(K)] * 3) * (1 - outer3(w0, w0, w0)))
        assert dV <= bound
        (El, Fl), (Es, Fs) = predict(K, n, 0, True), predict(K, n, 20)
        if K >= 32:
            assert abs(Es - dE) < 0.01 * abs(dE) + 2e-14
            assert np.linalg.norm(Fs - dF) < 0.01 * np.linalg.norm(dF) + 1e-13
        rec[K] = (dE, dV, np.linalg.norm(dF), abs(El / dE - 1), np.linalg.norm(Fl - dF) / np.linalg.norm(dF))
        print(f"  {n} {K} | {dE*HA:.4e} {El*HA:.4e} | {dV*HA:.3e} {bound*HA:.3e} | "
              f"{np.abs(dF).max()*HA/BOHR:.3e} {np.abs(Fl).max()*HA/BOHR:.3e}")
    pE, pV, pF = [np.log2(abs(rec[32][i] / rec[64][i])) for i in range(3)]
    assert abs(pE - n) < 0.7 and abs(pV - n) < 0.9 and abs(pF - (n - 1)) < 0.7
    assert rec[64][3] < 0.3 and rec[64][4] < 0.35 and rec[64][4] < rec[16][4]
    cb = bern(n, round(1 / 3, 12), 0)
    dphi = sum(np.sum(p * sum3(*[(-2j * pi * mm / L)**n] * 3)).real for p in phase)
    print(f"  n={n}: orders 32->64 E {pE:.2f} V {pV:.2f} F {pF:.2f}; (B_n(1/3)-B_n)/n! {cb:.4e}; "
          f"sum d^n phi {dphi*HA/BOHR**n:.4e} eV/A^{n}")

# cost at fixed ion density (4 ions per 16^3 points), n = 6
def best(f, rep):
    t = []
    for _ in range(rep):
        t0 = time.perf_counter(); out = f(); t.append(time.perf_counter() - t0)
    return min(t), out
T = []
for Ni, K, rep in ((32, 32, 10), (108, 48, 4), (500, 80, 2)):
    sr = rng.random((Ni, 3))
    (td, Sd), (ts, Ss) = best(lambda: S_direct(sr, (K,) * 3), rep), best(lambda: S_spline(sr, (K,) * 3, 6), rep)
    w0 = 1 / (1 + Asum(modes(K) * keep(K) / K, 6))
    assert np.all(np.abs(Ss - Sd) <= 2 * Ni * (1 - outer3(w0, w0, w0)) + 1e-9)
    T.append((td, ts)); print(f"N {Ni} K {K}: direct {td*1e3:.2f} ms, spline {ts*1e3:.2f} ms")
ed, es = [np.log(T[2][i] / T[0][i]) / np.log(500 / 32) for i in range(2)]
assert ed - es > 0.3 and T[2][1] < T[2][0]
print(f"measured exponent of time in N: direct {ed:.2f}, spline {es:.2f}")
print("all good")
```

Running it gives:

```
single mode, dimensionless: n, x, A, eps(1/2), rms eps, leading |eps(1/2)|
  4 0.125 6.1045e-04 -1.1517e-03 7.5445e-04 9.9090e-04
  4 0.250 1.4678e-02 -2.7728e-02 1.8973e-02 1.5854e-02
  4 0.375 1.3947e-01 -2.3835e-01 1.6718e-01 8.0263e-02
  4 0.500 1.0294e+00 -1.0000e+00 7.0723e-01 2.5367e-01
  6 0.125 1.0524e-05 -2.0786e-05 1.3659e-05 1.5281e-05
  6 0.250 1.4471e-03 -2.8690e-03 1.9921e-03 9.7798e-04
  6 0.375 4.7247e-02 -8.9909e-02 6.3406e-02 1.1140e-02
  6 0.500 1.0029e+00 -1.0000e+00 7.0711e-01 6.2590e-02
  8 0.125 1.9725e-07 -3.9343e-07 2.6370e-07 2.3846e-07
  8 0.250 1.5518e-04 -3.0992e-04 2.1749e-04 6.1045e-05
  8 0.375 1.6835e-02 -3.3097e-02 2.3387e-02 1.5645e-03
  8 0.500 1.0003e+00 -1.0000e+00 7.0711e-01 1.5627e-02
eps ratio n=12 over n=10 at x=1/4: 0.11069, limit 0.11111
model: L 5.00 A, Z 2, sigma 0.50 A, A_c 40.0 eV, electrons 8
fractional positions times 48: [[1, 2, -1], [2, 25, 23], [25, 1, 26], [23, 26, -2]]
Gaussian part K=32 n=4: max dV on grid points 7.5248e-03 eV, Hermite series 7.5300e-03 eV
Gaussian part K=32 n=6: max dV on grid points 1.1680e-04 eV, Hermite series 1.1681e-04 eV
K=16: h 0.3125 A, electronic energy (G!=0) 27.295875 eV, E_ie -1.386756 eV
on the grid points: density min 0.04117, max 0.07813 1/A^3; V range -3.4307 to 14.8645 eV
n=4 bracket: lower 2.240115e-03, dE_tot 2.247863e-03, upper 2.255608e-03, midpoint 2.247861e-03 eV
M_4(1/3+j), j=0..3: [0.006173, 0.37037, 0.574074, 0.049383]
mode m=(2,0,0), K=16, n=4: b 0.000000-1.108194j, A 6.1045e-04, v 9.7408 eV A^3
  S 3.763803-0.758819j, spline S 3.760457-0.758110j
largest exact ion-electron force component 0.85529 eV/A
n K | dE, leading dE (eV, cell) | max dV on grid points, bound (eV) | max dF, leading (eV/A)
  4 16 | 2.2556e-03 1.7824e-03 | 9.917e-02 7.655e-01 | 1.791e-03 1.516e-03
  4 32 | 1.1913e-04 1.1140e-04 | 5.830e-03 3.365e-02 | 1.969e-04 1.895e-04
  4 64 | 7.0548e-06 6.9627e-06 | 3.471e-04 1.916e-03 | 2.399e-05 2.369e-05
  n=4: orders 32->64 E 4.08 V 4.07 F 3.05; (B_n(1/3)-B_n)/n! 2.0576e-03; sum d^n phi -9.0835e+01 eV/A^4
  6 16 | 7.9721e-05 4.4633e-05 | 1.086e-02 8.701e-02 | 6.724e-05 4.222e-05
  6 32 | 8.2246e-07 6.9739e-07 | 9.884e-05 5.309e-04 | 1.497e-06 1.319e-06
  6 64 | 1.1314e-08 1.0897e-08 | 1.200e-06 6.359e-06 | 4.287e-08 4.123e-08
  n=6: orders 32->64 E 6.18 V 6.36 F 5.12; (B_n(1/3)-B_n)/n! -4.9535e-05; sum d^n phi 9.6748e+02 eV/A^6
  8 16 | 3.3882e-06 1.3936e-06 | 1.946e-03 1.844e-02 | 2.984e-06 1.358e-06
  8 32 | 7.2903e-09 5.4438e-09 | 2.645e-06 1.368e-05 | 1.361e-08 1.061e-08
  8 64 | 2.2802e-11 2.1265e-11 | 6.106e-09 3.147e-08 | 8.930e-11 8.287e-11
  n=8: orders 32->64 E 8.32 V 8.76 F 7.23; (B_n(1/3)-B_n)/n! 1.2399e-06; sum d^n phi -1.2358e+04 eV/A^8
N 32 K 32: direct 0.50 ms, spline 1.38 ms
N 108 K 48: direct 3.97 ms, spline 3.93 ms
N 500 K 80: direct 77.03 ms, spline 19.90 ms
measured exponent of time in N: direct 1.83, spline 0.97
all good
```
